# A Third Alloy Component Can Lower Mass Disorder: verification in Python

```python
# Result under test: an equimolar third species at the mean mass lowers the
# mass variance W of a 50:50 binary by one third; phonon scattering follows
# Gamma = W/M^2, but the thermal conductivity kappa responds more weakly.
# W: variance of site mass; M: mean primitive-cell mass; V: cell volume;
# v: sound speed; kappa0: conductivity of the host without mass disorder,
# boundaries or added normal processes (these lower the host value too).
# Energy decay rate from mass disorder: V*Gamma*omega^4/(4*pi*v^3).
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

rng = np.random.default_rng(12345)
AL, GA, IN, AS = 26.9815, 69.723, 114.818, 74.9216  # atomic weights, u


def variance(values, fractions=None):
    values = np.asarray(values, float)
    if fractions is None:
        fractions = np.full(len(values), 1 / len(values))
    mean = np.dot(fractions, values)
    return np.dot(fractions, (values - mean)**2)


def gamma_mass(cations):
    return variance(cations) / (np.mean(cations) + AS)**2


# Symbolic averages from the definition of variance
m1, m2, m3, p, x = sp.symbols('m1 m2 m3 p x', real=True)


def symbolic_variance(masses, fractions):
    mean = sum(c * m for c, m in zip(fractions, masses))
    return sum(c * (m - mean)**2 for c, m in zip(fractions, masses))


old_mean = p * m1 + (1 - p) * m2
old_var = symbolic_variance([m1, m2], [p, 1 - p])
new_var = symbolic_variance([m1, m2, m3], [(1-x)*p, (1-x)*(1-p), x])
rule = (1 - x) * old_var + x * (1 - x) * (m3 - old_mean)**2
assert sp.expand(new_var - rule) == 0
half, third = sp.Rational(1, 2), sp.Rational(1, 3)
binary_symbolic = symbolic_variance([m1, m2], [half, half])
ternary_symbolic = symbolic_variance([m1, m2, (m1 + m2) / 2], [third] * 3)
ideal_ratio = sp.simplify(ternary_symbolic / binary_symbolic)
assert ideal_ratio == sp.Rational(2, 3)

# Many-component alloys against the end-mass binary with the same mean
for _ in range(3000):
    number = rng.integers(3, 8)
    masses = rng.uniform(AL, IN, number)
    fractions = rng.dirichlet(np.full(number, 0.4))
    heavy = (np.dot(fractions, masses) - AL) / (IN - AL)
    best = variance([AL, IN], [1 - heavy, heavy])
    assert variance(masses, fractions) <= best + 1e-8
    assert best <= (IN - AL)**2 / 4 + 1e-8

binary, ternary = np.array([AL, IN]), np.array([AL, GA, IN])
Wb, Wt = variance(binary), variance(ternary)
Gb, Gt = gamma_mass(binary), gamma_mass(ternary)
mean_b = np.mean(binary)
cell_b, cell_t = mean_b + AS, np.mean(ternary) + AS

# Window of third masses that lower W or Gamma, at one third addition
var_edges = mean_b + np.array([-1, 1]) * np.sqrt(1.5 * Wb)
for edge in var_edges:
    assert abs(variance([AL, IN, edge]) / Wb - 1) < 1e-10
add = 1 / 3
root = np.sqrt(Gb * (1 - add) * (1 + Gb))
gam_edges = mean_b + cell_b * (Gb + np.array([-root, root])) / (
    1 - add - add * Gb)


def gamma_change(mass):
    return gamma_mass([AL, IN, mass]) - Gb


found = [brentq(gamma_change, 1, mean_b), brentq(gamma_change, mean_b, 250)]
assert np.allclose(found, gam_edges, rtol=1e-8)

# Explicit sum over final modes and polarizations (V = v = 1)
side = (np.arange(60) + 0.5) * 4 / 60 - 2
q = np.stack(np.meshgrid(side, side, side, indexing='ij'), -1).reshape(-1, 3)
length = np.linalg.norm(q, axis=1)
longitudinal = q / length[:, None]
trans1 = np.cross(longitudinal, [0.31, 0.57, 0.76])
trans1 /= np.linalg.norm(trans1, axis=1)[:, None]
trans2 = np.cross(longitudinal, trans1)
incoming = np.array([0.0, 0.6, 0.8])
overlap = sum((e @ incoming)**2 for e in (longitudinal, trans1, trans2))
freq, width = 1.5, 0.08
delta = np.exp(-((length-freq)/width)**2/2) / (width*np.sqrt(2*np.pi))
modes = np.sum(overlap * delta) * (4 / 60)**3 / (2 * np.pi)**3
rate_sum = np.pi / 2 * freq**2 * Gb * modes
rate_formula = Gb * freq**4 / (4 * np.pi)
# The finite width of the delta function adds about 0.3 percent.
assert abs(rate_sum / rate_formula - 1) < 0.01


# Wave growth through a random cation-arsenic chain with equal springs
def chain_growth(cations, phase, block=1, cells=3000, chains=20000):
    mean = np.mean(cations)
    total, product = mean + AS, mean * AS
    w = (total - np.sqrt(total**2 - product*(2-2*np.cos(phase)))) / product
    start = rng.uniform(0, 2 * np.pi, chains)
    previous, cation = np.cos(start), np.cos(start + phase)
    anion = (previous + cation) / (2 - w * AS)
    factors = 2 - w * cations
    for n in range(cells):
        if n % block == 0:
            site = factors[rng.integers(0, len(cations), chains)]
        anion = site * cation - anion
        previous, cation = cation, (2 - w * AS) * anion - cation
    action = cation**2 + previous**2 - 2*np.cos(phase)*cation*previous
    return np.mean(np.log(action / np.sin(phase)**2)) / (2 * cells)


phase = 0.3
growth_b = chain_growth(binary, phase)
growth_t = chain_growth(ternary, phase)
growth_pair = chain_growth(ternary, phase, block=2)
# Sampling error is near 0.5 percent; finite-phase terms are of similar size.
assert abs(growth_b / (Gb * phase**2 / 8) - 1) < 0.03
assert abs(growth_t / (Gt * phase**2 / 8) - 1) < 0.03
assert abs(growth_t / growth_b - 2 / 3) < 0.02
assert abs(growth_pair / growth_t / (1 + np.cos(2*phase)) - 1) < 0.04

# Thermal model: rough typical inputs for the arsenide alloy
lattice = np.array([5.66, 5.65, 6.06])  # AlAs, GaAs, InAs; angstrom
a_b, a_t = np.mean(lattice[[0, 2]]), np.mean(lattice)
V_b, V_t = a_b**3 * 1e-30 / 4, a_t**3 * 1e-30 / 4
speed, host, temperature, thickness = 3000.0, 50.0, 300.0, 100e-9
kB, hbar = const.k, const.hbar
grid = (np.arange(40000) + 0.5) / 40000


def debye(volume):
    return speed * (6 * np.pi**2 / volume)**(1 / 3)


def rates(gamma, kappa0=host, volume=V_b):
    alloy = volume * gamma / (4 * np.pi * speed**3)
    anharmonic = kB * debye(volume) / (2 * np.pi**2 * speed * kappa0)
    return alloy, anharmonic


def kappa(gamma, kappa0=host, volume=V_b, film=None, quantum=False,
          normal=0.0):
    alloy, anharmonic = rates(gamma, kappa0, volume)
    omega = grid * debye(volume)
    step = debye(volume) / len(grid)
    resistive = alloy * omega**4 + anharmonic * omega**2
    if film is not None:
        resistive = resistive + speed / film
    heat = omega**2
    if quantum:
        y = hbar * omega / (2 * kB * temperature)
        heat = heat * (y / np.sinh(y))**2
    normal_rate = normal * anharmonic * omega**2
    combined = resistive + normal_rate
    integral = np.sum(heat / combined) * step
    if normal > 0:  # Callaway drift term
        top = np.sum(heat * normal_rate / combined) * step
        bottom = np.sum(heat*normal_rate*resistive/combined) * step
        integral += top**2 / bottom
    return kB * integral / (2 * np.pi**2 * speed)


def strength(gamma):
    return np.sqrt(np.pi * V_b * gamma * debye(V_b) * host
                   / (2 * kB * speed**2))


kb, kt = kappa(Gb), kappa(Gt)
for gamma, value in ((Gb, kb), (Gt, kt)):
    s = strength(gamma)
    assert abs(value / (host * np.arctan(s) / s) - 1) < 1e-5
strong_gain = kappa(Gb * 2/3, host * 1e4) / kappa(Gb, host * 1e4)
assert abs(strong_gain - np.sqrt(1.5)) < 0.005


def boundary_integral(g):
    return quad(lambda z: z**2 / (1 + g * z**4), 0, np.inf)[0]


boundary_gain = boundary_integral(2 / 3) / boundary_integral(1)
assert abs(boundary_gain - 1.5**0.75) < 1e-5

film_b, film_t = kappa(Gb, film=thickness), kappa(Gt, film=thickness)
quantum_b = kappa(Gb, quantum=True)
quantum_gain = kappa(Gt, quantum=True) / quantum_b
normal_b = kappa(Gb, normal=1)
normal_gain = kappa(Gt, normal=1) / normal_b
for gain in (kt / kb, film_t / film_b, quantum_gain, normal_gain):
    assert 1 < gain < Gb / Gt

# Size disorder, rough phenomenological strain factor
strain_factor = 40.0
size_b = variance(lattice[[0, 2]]) / a_b**2
size_t = variance(lattice) / a_t**2
total_b, total_t = Gb + strain_factor*size_b, Gt + strain_factor*size_t
strain_b, strain_t = kappa(total_b), kappa(total_t)
volume_gain = kappa(Gt, volume=V_t) / kb
host_gain = kappa(Gt, 0.8 * host) / kb
break_even = brentq(lambda f: kappa(Gt, f * host) - kb, 0.3, 1)
# Long-wave factor of 2 for adjacent pairs, applied here at every frequency;
# shorter waves see a smaller factor, so this overstates the effect of pairing.
pair_gain = kappa(2 * Gt) / kb
isotope_var = variance([69, 71], [0.6, 0.4]) / 3  # rough abundances

# Heat carried where the total decay rate exceeds one tenth of omega
A, B = rates(Gb)
cut = debye(V_b)
limit = brentq(lambda om: A * om**3 + B * om - 0.1, 0, cut)
slope = np.sqrt(A / B)
doubtful = 1 - np.arctan(slope * limit) / np.arctan(slope * cut)
direct = quad(lambda om: 1/(1 + (slope*om)**2), limit, cut)[0]
whole = quad(lambda om: 1/(1 + (slope*om)**2), 0, cut)[0]
assert abs(doubtful - direct / whole) < 1e-7


def show(label, value, unit=''):
    print(f'{label}: {value:.5g} {unit}'.rstrip())


print('Ideal variance ratio, ternary/binary:', ideal_ratio)
show('Mixing entropy binary', np.log(2), 'kB per site')
show('Mixing entropy ternary', np.log(3), 'kB per site')
print(f'Atomic weights Al, Ga, In, As: {AL}, {GA}, {IN}, {AS} u')
show('Mean of Al and In masses', mean_b, 'u')
show('Mean cell mass binary', cell_b, 'u')
show('Mean cell mass ternary', cell_t, 'u')
show('W binary', Wb, 'u^2')
show('W ternary with Ga', Wt, 'u^2')
show('W ratio with Ga', Wt / Wb)
show('Gamma binary', Gb)
show('Gamma ternary', Gt)
show('Gamma ratio', Gt / Gb)
print(f'Third masses lowering W: {var_edges[0]:.1f}-{var_edges[1]:.1f} u')
print(f'Third masses lowering Gamma: {gam_edges[0]:.1f}-'
      f'{gam_edges[1]:.1f} u')
show('Mode sum / Debye rate formula', rate_sum / rate_formula)
show('Chain phase per cell', phase, 'rad')
show('Chain growth binary, simulated', growth_b, 'per cell')
show('Chain growth binary, formula', Gb * phase**2 / 8, 'per cell')
show('Chain growth ternary, simulated', growth_t, 'per cell')
show('Chain growth ternary, formula', Gt * phase**2 / 8, 'per cell')
show('Chain growth ratio, simulated', growth_t / growth_b)
show('Paired/random ternary growth, simulated', growth_pair / growth_t)
show('Paired/random ternary growth, formula', 1 + np.cos(2 * phase))
print('Rough lattice constants AlAs, GaAs, InAs:',
      ', '.join(f'{a:.2f}' for a in lattice), 'angstrom')
show('Binary cell volume', V_b * 1e30, 'angstrom^3')
show('Rough sound speed', speed, 'm/s')
show('Rough host conductivity', host, 'W/(m K)')
show('Temperature', temperature, 'K')
show('Debye cutoff energy', hbar * cut / const.e * 1000, 'meV')
show('Disorder strength s binary', strength(Gb))
show('Disorder strength s ternary', strength(Gt))
show('Bulk kappa binary', kb, 'W/(m K)')
show('Bulk kappa ternary', kt, 'W/(m K)')
show('Bulk kappa gain', kt / kb)
show('Strong-disorder gain, ideal third species', strong_gain)
show('Boundary-alloy limit gain, ideal third species', boundary_gain)
show('Upper bound on gain with Ga', Gb / Gt)
show('Film thickness', thickness * 1e9, 'nm')
show('Film kappa binary', film_b, 'W/(m K)')
show('Film kappa ternary', film_t, 'W/(m K)')
show('Film kappa gain', film_t / film_b)
show('Rough strain factor', strain_factor)
show('Size variance ratio, ternary/binary', size_t / size_b)
show('Strain part of Gamma, binary', strain_factor * size_b)
show('Kappa binary with strain', strain_b, 'W/(m K)')
show('Kappa gain with strain', strain_t / strain_b)
print(f'Quantum heat capacity: binary kappa {quantum_b:.3f} W/(m K), '
      f'gain {quantum_gain:.4f}')
print(f'Normal rate equal to anharmonic: binary kappa {normal_b:.3f} '
      f'W/(m K), gain {normal_gain:.4f}')
show('Gain with ternary cell volume', volume_gain)
show('Gain if ternary host kappa is 20% lower', host_gain)
show('Host kappa factor that cancels gain', break_even)
show('Ternary/binary kappa if Gamma doubles at all frequencies', pair_gain)
show('Ga isotope part of ternary W', isotope_var, 'u^2')
show('Alloy decay rate / omega at cutoff, binary', A * cut**3)
show('Heat share with decay rate > 0.1 omega', 100 * doubtful, '%')
print('OK')
```

Output:

```
Ideal variance ratio, ternary/binary: 2/3
Mixing entropy binary: 0.69315 kB per site
Mixing entropy ternary: 1.0986 kB per site
Atomic weights Al, Ga, In, As: 26.9815, 69.723, 114.818, 74.9216 u
Mean of Al and In masses: 70.9 u
Mean cell mass binary: 145.82 u
Mean cell mass ternary: 145.43 u
W binary: 1928.8 u^2
W ternary with Ga: 1286.2 u^2
W ratio with Ga: 0.66683
Gamma binary: 0.090708
Gamma ternary: 0.060814
Gamma ratio: 0.67043
Third masses lowering W: 17.1-124.7 u
Third masses lowering Gamma: 32.8-150.5 u
Mode sum / Debye rate formula: 1.0028
Chain phase per cell: 0.3 rad
Chain growth binary, simulated: 0.0010278 per cell
Chain growth binary, formula: 0.0010205 per cell
Chain growth ternary, simulated: 0.00068257 per cell
Chain growth ternary, formula: 0.00068415 per cell
Chain growth ratio, simulated: 0.66411
Paired/random ternary growth, simulated: 1.8578
Paired/random ternary growth, formula: 1.8253
Rough lattice constants AlAs, GaAs, InAs: 5.66, 5.65, 6.06 angstrom
Binary cell volume: 50.308 angstrom^3
Rough sound speed: 3000 m/s
Rough host conductivity: 50 W/(m K)
Temperature: 300 K
Debye cutoff energy: 20.849 meV
Disorder strength s binary: 9.5584
Disorder strength s ternary: 7.8264
Bulk kappa binary: 7.6715 W/(m K)
Bulk kappa ternary: 9.2233 W/(m K)
Bulk kappa gain: 1.2023
Strong-disorder gain, ideal third species: 1.2246
Boundary-alloy limit gain, ideal third species: 1.3554
Upper bound on gain with Ga: 1.4916
Film thickness: 100 nm
Film kappa binary: 2.1068 W/(m K)
Film kappa ternary: 2.7272 W/(m K)
Film kappa gain: 1.2945
Rough strain factor: 40
Size variance ratio, ternary/binary: 0.93384
Strain part of Gamma, binary: 0.046593
Kappa binary with strain: 6.318 W/(m K)
Kappa gain with strain: 1.1376
Quantum heat capacity: binary kappa 7.647 W/(m K), gain 1.2015
Normal rate equal to anharmonic: binary kappa 5.286 W/(m K), gain 1.1969
Gain with ternary cell volume: 1.2155
Gain if ternary host kappa is 20% lower: 1.0643
Host kappa factor that cancels gain: 0.71435
Ternary/binary kappa if Gamma doubles at all frequencies: 0.87192
Ga isotope part of ternary W: 0.32 u^2
Alloy decay rate / omega at cutoff, binary: 0.42745
Heat share with decay rate > 0.1 omega: 4.4694 %
OK
```
